# One spinor and two scalar loops: Born-Infeld quartic term and birefringence: a numerical check

```python
# Result under test (atomic units, Gaussian fields, X=E^2-B^2, Y=E.B, Ec=m^2c^3/q):
# one Dirac loop + two complex scalar loops of equal mass and charge give
# L4 = m^4c^5/(192 pi^2 Ec^4) [X^2+4Y^2], the Born-Infeld ratio; a probe wave along k
# has n_Q-1=16 pi c1 Q^2, n_P-1=4 pi c2 Q^2 for L=X/8pi+c1 X^2+c2 Y^2, Q=E_perp+k x B,
# so no leading birefringence; it returns as alpha beta^4/(10 pi), beta=B/Ec.
# Fields are in Ec, l=L_loop/(m^4c^5)=a X+c1 X^2+c2 Y^2+d1 X^3+d2 X Y^2, mu=mass^2/m^2,
# G=4 pi L/Ec^2=X/2+4 pi alpha l (q=1). n_Q: polarization along Q, n_P: along k x Q.
import numpy as np, sympy as sp, mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad
mp.mp.dps = 40
pi = mp.pi
alpha = mp.mpf(sc.fine_structure)
def show(label, v, unit=""): print(f"{label} = {mp.nstr(mp.mpf(v), 6)} {unit}")
def close(a, b, tol): return abs(a/b - 1) < tol

# Landau degeneracy: lattice torus with nflux flux quanta
Ls, nflux = 30, 5
bl = 2*np.pi*nflux/Ls**2
H = 4*np.eye(Ls*Ls, dtype=complex)
for i in range(Ls):
    for j in range(Ls):
        s0 = i*Ls + j
        for s1, ph in ((((i+1) % Ls)*Ls + j, -bl*Ls*j if i == Ls-1 else 0.0),
                       (i*Ls + (j+1) % Ls, bl*i)):
            H[s0, s1] -= np.exp(1j*ph); H[s1, s0] -= np.exp(-1j*ph)
ev = np.linalg.eigvalsh(H)
for n in range(3):
    lev = ev[(ev > 2*n*bl) & (ev < (2*n+2)*bl)]
    assert len(lev) == nflux and np.allclose(lev, (2*n+1)*bl, rtol=0.03)  # lattice error O(b)

# squared Euclidean Dirac operator from explicit matrices
N, b1, b2, s = 10, 0.7, 1.1, 2.5
sx = np.array([[0, 1], [1, 0]], complex); sy = np.array([[0, -1j], [1j, 0]]); sz = np.diag([1.+0j, -1])
gam = [np.kron(sx, sx), np.kron(sx, sy), np.kron(sx, sz), np.kron(sy, np.eye(2))]
a = np.diag(np.sqrt(np.arange(1, N)), 1); I = np.eye(N)
q_, p_ = (a + a.T)/np.sqrt(2), 1j*(a.T - a)/np.sqrt(2)
Pi = [np.sqrt(b1)*np.kron(q_, I), np.sqrt(b1)*np.kron(p_, I), np.sqrt(b2)*np.kron(I, q_), np.sqrt(b2)*np.kron(I, p_)]
D = sum(np.kron(g, P) for g, P in zip(gam, Pi))
keep = [g*N*N + n*N + l for g in range(4) for n in range(N-1) for l in range(N-1)]
ev = np.linalg.eigvalsh((D @ D)[np.ix_(keep, keep)])
ref = sorted((2*n+1+u)*b1 + (2*l+1+v)*b2 for n in range(N-1) for l in range(N-1) for u in (1, -1) for v in (1, -1))
assert np.allclose(ev, ref, atol=1e-10)
assert close(np.exp(-s*ev).sum(), 1/(np.tanh(b1*s)*np.tanh(b2*s)), 1e-10)

# road 1: series of the proper-time integrands, coefficients in units 1/pi^2
x, y, t = sp.symbols("x y t", positive=True)
ser = lambda f, z: sp.series(f, z, 0, 8).removeO().subs(z, t*z)
integrand = {"sc": sp.expand(ser(x/sp.sin(x), x)*ser(y/sp.sinh(y), y)/16),
             "sp": sp.expand(-ser(x*sp.cot(x), x)*ser(y*sp.coth(y), y)/8)}
co = {}
for key, f in integrand.items():
    f2, f4, f6 = f.coeff(t, 2), f.coeff(t, 4)*sp.gamma(2), f.coeff(t, 6)*sp.gamma(4)
    c1 = f4.coeff(x, 4); c2 = f4.coeff(x, 2).coeff(y, 2) + 2*c1
    d1 = f6.coeff(x, 6); d2 = f6.coeff(x, 4).coeff(y, 2) + 3*d1
    Xs, Y2 = x**2 - y**2, x**2*y**2
    assert sp.expand(f4 - c1*Xs**2 - c2*Y2) == 0 and sp.expand(f6 - d1*Xs**3 - d2*Xs*Y2) == 0
    co[key] = [-f2.coeff(x, 2), c1, c2, d1, d2]   # first entry: da/dmu
co["tot"] = [u + 2*v for u, v in zip(co["sp"], co["sc"])]
assert co["tot"][1:] == [sp.Rational(1, 192), sp.Rational(4, 192), sp.Rational(1, 320), sp.Rational(4, 320)]
num = {k: [mp.mpf(r.p)/r.q/pi**2 for r in v] for k, v in co.items()}

# road 2: real fields; zero-point energy and electric polarizability of Landau levels
def kappa_scalar(M):
    d = mp.mpf("1e-10")
    def f(p):
        w1, w2 = mp.sqrt((p-d)**2+M*M), mp.sqrt((p+d)**2+M*M)
        return (1 - 4*w1*w2/(w1+w2)**2)/(4*d*d)/(w1+w2)
    return M*M*mp.quad(f, [0, 1, 5, mp.inf])/pi
def kappa_spinor(M):
    d = 1e-4
    vec = lambda p: np.linalg.eigh(np.array([[M, p], [p, -M]]))[1]
    f = lambda p: (vec(p+d)[:, 1] @ vec(p-d)[:, 0]/(2*d))**2/(2*np.hypot(p, M))
    return M*M*quad(f, 0, np.inf, epsabs=1e-12, limit=200)[0]/np.pi
kap = {"sc": kappa_scalar(mp.mpf(1)), "sp": mp.mpf(kappa_spinor(1.0))}
assert close(kappa_scalar(mp.mpf(2.3)), kap["sc"], 1e-9) and close(kappa_spinor(2.3), kap["sp"], 1e-6)
assert close(kap["sc"], 1/(24*pi), 1e-9) and close(kap["sp"], 1/(12*pi), 1e-6)
pint = mp.quad(lambda p: mp.mpf(3)/8*(p*p+1)**mp.mpf(-2.5), [-mp.inf, 0, mp.inf])
level_sum = {"sc": lambda b: mp.zeta(2, (1+b)/(2*b))/(4*b), "sp": lambda b: mp.zeta(2, 1/(2*b))/(2*b) - b}
real = {}
for key, sign in (("sc", -1), ("sp", 1)):
    b0 = mp.mpf("0.04"); us = [mp.mpf(j)/8 for j in range(1, 9)]
    fit = mp.lu_solve(mp.matrix([[u**(2*j) for j in range(8)] for u in us]),
                      mp.matrix([level_sum[key](b0*u) for u in us]))
    S = [fit[j]/b0**(2*j) for j in range(4)]
    FB = [sign*pint*v/(4*pi**2) for v in S]      # d^3 l/dmu^3 at E=0
    FE = [-kap[key]*v/(2*pi) for v in S]         # E^2 coefficient of dl/dmu
    c1 = FB[2]/(-24); d1 = -FB[3]/(-120)
    real[key] = [FE[0], c1, FE[1]/(-2) + 2*c1, d1, 3*d1 - FE[2]/(-4)]
    assert all(close(u, v, 1e-5) for u, v in zip(real[key], num[key]))
ratio_real = (real["sp"][2] + 2*real["sc"][2])/(real["sp"][1] + 2*real["sc"][1])
assert close(ratio_real, 4, 1e-5)

# Born-Infeld expansion and the duality-invariant form
Ev, Bv = sp.symbols("E1:4", real=True), sp.symbols("B1:4", real=True)
X = sum(e*e for e in Ev) - sum(b*b for b in Bv); Y = sum(e*b for e, b in zip(Ev, Bv))
F2 = sum((e+sp.I*b)**2 for e, b in zip(Ev, Bv))
assert sp.expand(F2*sp.conjugate(F2) - X**2 - 4*Y**2) == 0
X_, Y_, bb, X0, p1, p2, p3 = sp.symbols("X_ Y_ bb X0 p1 p2 p3")
BI = lambda A, B: bb**2*(1 - sp.sqrt(1 - A/bb**2 - B**2/bb**4))
sBI = sp.expand(sp.series(BI(t*X_, t*Y_), t, 0, 4).removeO())
assert sp.expand(sBI - t*X_/2 - t**2*(X_**2+4*Y_**2)/(8*bb**2) - t**3*X_*(X_**2+4*Y_**2)/(16*bb**4)) == 0

# Fresnel solver on the full Hessian of G(E,B)
hpoly = sp.lambdify([Ev, Bv, X0, p1, p2, p3], sp.hessian(X/2+p1*(X-X0)+p2*(X-X0)**2+p3*Y**2, Ev+Bv), "mpmath")
hBI = sp.lambdify([Ev, Bv, bb], sp.hessian(BI(X, Y), Ev+Bv), "mpmath")
V = lambda *z: [mp.mpf(c) for c in z]
dot = lambda u, v: sum(i*j for i, j in zip(u, v))
cross = lambda u, v: [u[1]*v[2]-u[2]*v[1], u[2]*v[0]-u[0]*v[2], u[0]*v[1]-u[1]*v[0]]
unit = lambda u: [c/mp.sqrt(dot(u, u)) for c in u]
def Qvec(E, B, k): return [e - dot(E, k)*c + w for e, c, w in zip(E, k, cross(k, B))]
def fresnel(Hs, k, Q):
    u = unit(cross(k, V(0.3, 0.8, -0.5))); v = cross(k, u); R = mp.matrix([u, v, k])
    blk = lambda i, j: R*Hs[i:i+3, j:j+3]*R.T
    K = mp.matrix([[0, -1, 0], [1, 0, 0], [0, 0, 0]])
    A0, A1, A2 = blk(0, 0), blk(0, 3)*K - K*blk(3, 0), -(K*blk(3, 3)*K)
    out = []
    for sg in (-1, 1):
        n = mp.mpf(1)
        for _ in range(70):
            M = A0 + n*A1 + n*n*A2
            r = lambda i, j: M[i, j] - M[i, 2]*M[2, j]/M[2, 2]
            A, B, C = r(0, 0), r(0, 1), r(1, 1)
            lam = (A+C)/2 + sg*mp.sqrt((A-C)**2/4 + B*B)
            n += lam/2
        assert abs(lam) < 1e-30
        w = max(([B, lam-A], [lam-C, B]), key=lambda z: dot(z, z))
        nw = mp.sqrt(dot(w, w))
        al = abs(w[0]*dot(u, Q) + w[1]*dot(v, Q))/(nw*mp.sqrt(dot(Q, Q))) if nw > 0 else 0
        out.append((al, n))
    out.sort()
    return out[1][1], out[0][1], out[1][0]       # n_Q, n_P, alignment of Q mode
E0, B0, kg = V(0.4, -0.3, 0.5), V(0.2, 0.9, -0.6), unit(V(1, 2, 0.7))
def generic(tt, g1, g2):
    E, B = [tt*c for c in E0], [tt*c for c in B0]; Q = Qvec(E, B, kg)
    return fresnel(hpoly(E, B, 0, 0, g1, g2), kg, Q), dot(Q, Q)
small = mp.mpf("1e-3")
for g1, g2 in ((1, 7), (7, 4), (-0.5, 3)):
    (nQ, nP, al), Q2 = generic(small, mp.mpf(g1), mp.mpf(g2))
    assert close(nQ-1, 4*g1*Q2, 1e-3) and close(nP-1, g2*Q2, 1e-3) and al > 1 - 1e-6
(nQ, nP, _), Q2 = generic(small, 1, 4); (mQ, mP, _), _ = generic(small/2, 1, 4)
assert close(nQ-1, 4*Q2, 1e-3) and abs(nQ-nP) < 1e-4*(nQ-1) and close(abs(nQ-nP)/abs(mQ-mP), 16, 1e-3)
nQ, nP, _ = fresnel(hBI(E0, B0, mp.mpf(3)), kg, Qvec(E0, B0, kg))
assert abs(nQ-nP) < 1e-25 and nQ-1 > 1e-3

kz, Z = V(0, 0, 1), V(0, 0, 0)
def magnetic(beta, *par): return fresnel(hpoly(Z, [beta, Z[0], Z[0]], *par), kz, [Z[0], beta, Z[0]])
beta = mp.mpf("0.1"); g = 4*pi*alpha
lead = {}
for key, dn in (("sp", 1/(30*pi)), ("sc", -1/(60*pi))):
    nQ, nP, _ = magnetic(beta, 0, 0, g*num[key][1], g*num[key][2])
    assert close(nP-nQ, dn*alpha*beta**2, 1e-3)
nQ, nP, _ = magnetic(beta, 0, 0, g*num["tot"][1], g*num["tot"][2])
iterated = nP - nQ
assert close(nQ-1, alpha*beta**2/(12*pi), 1e-3) and close(iterated, -alpha**2*beta**4/(72*pi**2), 1e-3)
ms = mp.mpf("1.1")
nQ, nP, _ = magnetic(beta, 0, 0, *[g*(num["sp"][i] + 2*num["sc"][i]/ms**4) for i in (1, 2)])
dn_mis = nP - nQ
assert close(dn_mis, alpha*beta**2/(30*pi)*(1 - ms**-4), 1e-3)

# full one-loop derivatives G_X-1/2, G_XX, G_YY in a magnetic field by quadrature
def loop(ns, nf, bt):
    f0 = sp.Rational(ns, 2)*y/sp.sinh(y) - nf*y*sp.cosh(y)/sp.sinh(y)
    f2 = sp.Rational(ns, 12)*y/sp.sinh(y) + sp.Rational(nf, 3)*y*sp.cosh(y)/sp.sinh(y)
    h1 = sp.diff(f0, y)/(2*y); h2 = sp.diff(h1, y)/(2*y)
    fs = [sp.lambdify(y, e, "mpmath") for e in (h1 + sp.Rational(ns+4*nf, 12), h2, f2 + h1)]
    it = lambda f, pw: mp.quad(lambda z: mp.exp(-z)*z**pw*f(bt*z), [mp.mpf("1e-6"), 2, 10, 40, 100], maxdegree=5)
    pre = g/(8*pi**2)
    GX, GXX, GYY = -pre*it(fs[0], -1), pre*it(fs[1], 1), 2*pre*it(fs[2], -1)/bt**2
    return 2*GXX*bt**2, GYY*bt**2/2, (GX, GXX/2, GYY/2)
w = mp.mpf("0.01"); dQ, dP, _ = loop(2, 1, w)
assert close(dQ, alpha*w**2/(12*pi), 1e-2) and close(dP-dQ, alpha*w**4/(10*pi), 1e-2)
tQ, tP, par = loop(2, 1, beta); sQ, sP, _ = loop(0, 1, beta)
nQ, nP, _ = magnetic(beta, -beta**2, *par)
assert close(nQ-1, tQ, 1e-3) and close(nP-nQ, tP-tQ, 2e-3)   # difference is O(alpha^2)

# worked example
pc = lambda k: sc.physical_constants[k][0]
Ec = pc("atomic unit of electric field")*1e-10/alpha**3
assert close(Ec, sc.m_e**2*sc.c**3/(sc.e*sc.hbar)*1e-10, 1e-7)
dens = pc("Hartree energy in eV")/(pc("Bohr radius")*1e10)**3/alpha**5
bBI = 1/mp.sqrt(8*g*num["tot"][1]); assert close(bBI, mp.sqrt(6*pi/alpha), 1e-12)
photon = mp.mpf(1); lam0 = sc.h*sc.c/sc.e*1e10/photon
for k, v in co.items():
    print(f"{k}: pi^2*(da/dmu,c1,c2,d1,d2) = {v}, c2/c1 = {v[2]/v[1]}")
for k, v in real.items():
    print(f"{k} real-field 5760pi^2*(c1,c2) = {mp.nstr(5760*pi**2*v[1], 7)}, {mp.nstr(5760*pi**2*v[2], 7)}")
show("c2/c1 total, real-field road", ratio_real)
show("pi*kappa scalar", pi*kap["sc"]); show("pi*kappa spinor", pi*kap["sp"])
show("1/alpha", 1/alpha); show("mc^2", sc.m_e*sc.c**2/sc.e, "eV")
show("Ec", Ec, "V/A"); show("beta", beta)
show("background cB", beta*Ec, "V/A"); show("background B", beta*Ec*1e10/sc.c, "T")
show("m^4c^5", dens, "eV/A^3")
show("Maxwell B^2/8pi", dens*beta**2/(8*pi*alpha), "eV/A^3")
show("L4 total", dens*num["tot"][1]*beta**4, "eV/A^3")
show("b/Ec", bBI); show("Born-Infeld field b", bBI*Ec, "V/A")
show("sextic loop / sextic Born-Infeld", g*num["tot"][3]*16*bBI**4)
show("photon energy", photon, "eV"); show("wavelength", lam0, "A")
for k in ("sp", "sc", "tot"):
    lq, lp = 4*g*num[k][1]*beta**2, g*num[k][2]*beta**2
    show(f"{k} leading n_Q-1", lq); show(f"{k} leading n_P-1", lp)
    show(f"{k} leading n_P-n_Q", mp.chop(lp-lq, 1e-30))
show("sp full one-loop n_Q-1", sQ); show("sp full one-loop n_P-1", sP)
show("sp full one-loop n_P-n_Q", sP-sQ)
show("tot full one-loop n_Q-1", tQ); show("tot full one-loop n_P-1", tP)
show("tot full one-loop n_P-n_Q", tP-tQ)
show("alpha beta^4/(10 pi)", alpha*beta**4/(10*pi))
show("tot n_P-n_Q / beta^4 law at beta=0.01", (dP-dQ)/(alpha*w**4/(10*pi)))
show("iterated quartic n_P-n_Q", iterated)
show("suppression tot/sp", (tP-tQ)/(sP-sQ))
show("quarter-wave length sp", lam0/(4*(sP-sQ)), "A")
show("quarter-wave length tot", lam0/(4*(tP-tQ)), "A")
show("scalar mass ratio m_s/m", ms); show("1-(m/m_s)^4", 1 - ms**-4)
show("quartic n_P-n_Q with heavier scalars", dn_mis)
print("finished without a failed check")
```

Output:

```
sc: pi^2*(da/dmu,c1,c2,d1,d2) = [-1/96, 7/5760, 1/1440, 31/40320, 11/10080], c2/c1 = 4/7
sp: pi^2*(da/dmu,c1,c2,d1,d2) = [-1/24, 1/360, 7/360, 1/630, 13/1260], c2/c1 = 7
tot: pi^2*(da/dmu,c1,c2,d1,d2) = [-1/16, 1/192, 1/48, 1/320, 1/80], c2/c1 = 4
sc real-field 5760pi^2*(c1,c2) = 7.0, 4.0
sp real-field 5760pi^2*(c1,c2) = 16.0, 112.0
c2/c1 total, real-field road = 4.0 
pi*kappa scalar = 0.0416667 
pi*kappa spinor = 0.0833333 
1/alpha = 137.036 
mc^2 = 510999.0 eV
Ec = 1.32329e+8 V/A
beta = 0.1 
background cB = 1.32329e+7 V/A
background B = 4.41401e+8 T
m^4c^5 = 8.87402e+12 eV/A^3
Maxwell B^2/8pi = 4.83855e+11 eV/A^3
L4 total = 468295.0 eV/A^3
b/Ec = 50.8239 
Born-Infeld field b = 6.72545e+9 V/A
sextic loop / sextic Born-Infeld = 3099.68 
photon energy = 1.0 eV
wavelength = 12398.4 A
sp leading n_Q-1 = 1.03236e-6 
sp leading n_P-1 = 1.80664e-6 
sp leading n_P-n_Q = 7.74273e-7 
sc leading n_Q-1 = 4.51659e-7 
sc leading n_P-1 = 6.45228e-8 
sc leading n_P-n_Q = -3.87137e-7 
tot leading n_Q-1 = 1.93568e-6 
tot leading n_P-1 = 1.93568e-6 
tot leading n_P-n_Q = 0.0 
sp full one-loop n_Q-1 = 1.01533e-6 
sp full one-loop n_P-1 = 1.79726e-6 
sp full one-loop n_P-n_Q = 7.81929e-7 
tot full one-loop n_Q-1 = 1.90216e-6 
tot full one-loop n_P-1 = 1.92434e-6 
tot full one-loop n_P-n_Q = 2.21807e-8 
alpha beta^4/(10 pi) = 2.32282e-8 
tot n_P-n_Q / beta^4 law at beta=0.01 = 0.999516 
iterated quartic n_P-n_Q = -7.49378e-12 
suppression tot/sp = 0.0283666 
quarter-wave length sp = 3.96405e+9 A
quarter-wave length tot = 1.39744e+11 A
scalar mass ratio m_s/m = 1.1 
1-(m/m_s)^4 = 0.316987 
quartic n_P-n_Q with heavier scalars = 2.45429e-7 
finished without a failed check
```
